# Average Trap Concentration from Acceptor Sites along Dislocations

## Problem

A semiconductor layer contains straight dislocations. A count on a plane parallel to its surface gives an areal density $\rho = 1\times10^{9}\ \mathrm{cm^{-2}}$. Each dislocation carries one acceptor site per length $c = 0.5185$ nm, measured along the line. An acceptor site is neutral when empty and has charge $-e$ when it holds an electron.

(a) Calculate the volume-averaged concentration $N_t$ of acceptor sites for lines perpendicular to the counted plane.

(b) How does the result change, at the same counted $\rho$, if all lines are tilted by an angle $\theta$ from the normal, or if the line length is distributed isotropically over directions?

(c) The lines are perpendicular again, but placed independently at random. How strongly does the site concentration scatter between columns of area $A$ and depth $H$? Compare with the same average number of independently placed point traps. Take $A = 1\ \mathrm{\mu m^2}$ and $H = 1000$ nm.

(d) The layer also contains ionised shallow donors of concentration $N_d$. What is the largest fraction $f$ of the sites that can be occupied in a neutral region? For $N_d = 5\times10^{15}$ and $5\times10^{16}\ \mathrm{cm^{-3}}$, compare this limit with a single-level model at 300 K, with trap depths of 1.0 and 0.1 eV below the conduction band and an effective density of states $N_c = 2\times10^{18}\ \mathrm{cm^{-3}}$. The donor concentrations, trap depths and $N_c$ are round model parameters.

Lengths are given in nm and concentrations in $\mathrm{cm^{-3}}$, which suit this problem better than atomic units.

## Solution

### (a) From lines to a concentration

Let $\Lambda$ be the total dislocation length per volume. A volume $V$ contains the length $\Lambda V$. With one site per length $c$, it contains $\Lambda V/c$ sites, apart from end corrections of about one site per line. Dividing by $V$ gives

$$N_t=\frac{\Lambda}{c}. \tag{1}$$

To find $\Lambda$, take a slab of area $S$ and thickness $H$. It is crossed by $\rho S$ lines. Each is perpendicular to the slab and has length $H$ inside it, so

$$\Lambda=\frac{\rho S\,H}{S\,H}=\rho, \qquad N_t=\frac{\rho}{c}. \tag{2}$$

An areal density and a length per volume have the same dimension, inverse length squared. For perpendicular lines they also have the same value.

With $1\ \mathrm{nm}=10^{-7}$ cm, the site spacing is $c=5.185\times10^{-8}$ cm, and

$$N_t=\frac{1\times10^{9}\ \mathrm{cm^{-2}}}{5.185\times10^{-8}\ \mathrm{cm}}
=1.93\times10^{16}\ \mathrm{cm^{-3}}.$$

In atomic units this is $2.86\times10^{-9}$ sites per cubic bohr.

The number is an average over a very uneven arrangement. If the lines stood on a square lattice, neighbouring lines would be $\rho^{-1/2}=316$ nm apart, about 610 times the distance between neighbouring sites on one line. For lines placed independently at random, the mean distance from a line to its nearest neighbour is half of this, 158 nm. Most of the volume is far from any site, while the sites themselves are closely packed along the lines.

### (b) The direction of the lines

**Common tilt.** A line at angle $\theta$ to the normal has length $H/\cos\theta$ inside the slab. The number of lines crossing the plane is still $\rho S$. Therefore

$$\Lambda=\frac{\rho S\,(H/\cos\theta)}{SH}=\frac{\rho}{\cos\theta},
\qquad N_t=\frac{\rho}{c\cos\theta}. \tag{3}$$

This assumes that the site spacing along the line remains $c$ when the line is tilted. For $\theta=30^\circ$ the concentration rises to $2.23\times10^{16}\ \mathrm{cm^{-3}}$, and for $60^\circ$ to $3.86\times10^{16}\ \mathrm{cm^{-3}}$. As $\theta\to90^\circ$, at fixed $\rho$, the expression diverges. Lines parallel to the plane do not cross it, so a count on that plane contains no information about their length.

**Isotropic length.** Divide the lines into short straight segments of length $\ell$. Their number per volume is $\Lambda/\ell$. A segment at angle $\theta$ crosses a given plane if its midpoint lies within $\tfrac12\ell|\cos\theta|$ of the plane on either side. Per unit area of the plane, these midpoints occupy a volume $\ell|\cos\theta|$. The number of crossings per area is therefore

$$\rho=\frac{\Lambda}{\ell}\,\ell\,\langle|\cos\theta|\rangle
=\Lambda\,\langle|\cos\theta|\rangle. \tag{4}$$

The sign of a segment's direction is irrelevant, so one hemisphere is enough for the average. The isotropic weight is $\sin\theta\,d\theta$, whose integral from $0$ to $\pi/2$ is 1:

$$\langle|\cos\theta|\rangle=\int_0^{\pi/2}\cos\theta\,\sin\theta\,d\theta
=\left[\tfrac12\sin^2\theta\right]_0^{\pi/2}=\tfrac12. \tag{5}$$

Hence $\Lambda=2\rho$ and

$$N_t=\frac{2\rho}{c}=3.86\times10^{16}\ \mathrm{cm^{-3}}.$$

This equals the result for a common tilt of $60^\circ$, because $1/\cos60^\circ=2$. The value in part (a) thus depends on the lines being perpendicular to the counted plane, and the same count can belong to twice as many sites.

### (c) What the average hides

**Number of lines in a column.** Let $M$ lines be placed independently and uniformly over a large area $S$, with $M/S=\rho$. Each falls inside a chosen area $A$ with probability $p=A/S$. The number $m$ of lines in $A$ is binomial, with

$$\langle m\rangle=Mp=\rho A,\qquad
\operatorname{var}(m)=Mp(1-p)\to\rho A
\quad\text{for } A/S\to0. \tag{6}$$

**Number of sites in a column.** Line $i$ contributes $k_i$ sites. The position of the first site on each line is taken as random, so $k_i$ is one of the two integers next to $H/c$, with mean $\bar k=H/c$ and a variance $\sigma_k^2\le\tfrac14$. The total is $K=\sum_{i=1}^{m}k_i$. At fixed $m$ its mean is $m\bar k$ and its variance is $m\sigma_k^2$. The full variance is the mean of the variance at fixed $m$ plus the variance of the mean at fixed $m$:

$$\operatorname{var}(K)=\langle m\rangle\sigma_k^2+\bar k^2\operatorname{var}(m)
=\rho A\left(\sigma_k^2+\bar k^2\right). \tag{7}$$

Dividing by $\langle K\rangle^2=(\rho A\bar k)^2$ and taking the root gives the relative standard deviation

$$\delta_{\rm line}=\frac{1}{\sqrt{\rho A}}
\sqrt{1+\frac{\sigma_k^2}{\bar k^2}}
\simeq\frac{1}{\sqrt{\rho A}}\qquad(H\gg c). \tag{8}$$

The depth has dropped out. A deeper column contains more sites, but they lie on the same lines and bring no new independent sample.

**Point traps.** If the same average number of traps is placed independently in the volume, the argument of equation (6) applies to the traps themselves. The mean and the variance of their number are both $N_tAH$, so

$$\delta_{\rm point}=\frac{1}{\sqrt{N_tAH}},\qquad
\frac{\delta_{\rm line}}{\delta_{\rm point}}
=\sqrt{\frac{N_tAH}{\rho A}}=\sqrt{\frac{H}{c}}. \tag{9}$$

The ratio is the square root of the number of sites that one line carries through the column.

**Numbers.** Since $1\ \mathrm{\mu m^2}=10^{-8}\ \mathrm{cm^2}$, the column contains on average $\rho A=10^{9}\times10^{-8}=10$ lines. With $H=10^{-4}$ cm it contains on average $N_tAH=19\,286$ sites. Therefore

$$\delta_{\rm line}=\frac{1}{\sqrt{10}}=31.6\%,\qquad
\delta_{\rm point}=\frac{1}{\sqrt{19\,286}}=0.72\%.$$

For a depth of 100 nm the point-trap value grows to 2.28%, while the value for lines remains 31.6%. To reduce the scatter for lines to 10%, one needs $\rho A=1/0.10^2=100$ lines, and hence an area of $10\ \mathrm{\mu m^2}$. These figures hold for independently placed lines. If the lines gather in bundles or repel each other, the variance in equation (6) changes.

### (d) Sites are not yet charge

**The neutrality limit.** Let $n$ be the concentration of free electrons and $f$ the occupied fraction of the sites, both averaged over a neutral region that contains many lines. The ionised donors are taken as the only positive charge, and the free and trapped electrons as the only negative charge. Leaving out holes requires a sufficiently wide band gap, above all when $n$ becomes very small. Then

$$n+fN_t=N_d. \tag{10}$$

Because $n\ge0$, it follows that $fN_t\le N_d$. A fraction also cannot exceed 1, so

$$f\le\min\!\left(1,\frac{N_d}{N_t}\right). \tag{11}$$

This limit follows from counting charge and needs no model of the trap level. Holes, positively charged defects, or positive charge on interfaces and electrodes can raise $f$ above $N_d/N_t$. Additional negative charge leaves the limit valid. It lowers the occupation that can be reached if the donor charge left over is no longer enough to fill all sites.

**A single-level model.** Let the level lie at $E_C-E_t$, where $E_C$ is the conduction-band edge and $E_t$ the trap depth. With Fermi level $\mu$ and a degeneracy factor of one,

$$f=\frac{1}{1+e^{(E_C-E_t-\mu)/kT}}. \tag{12}$$

For non-degenerate electrons, $n=N_c\,e^{-(E_C-\mu)/kT}$, which means $e^{(E_C-\mu)/kT}=N_c/n$. Inserting this into equation (12) gives

$$f=\frac{1}{1+(N_c/n)\,e^{-E_t/kT}}=\frac{n}{n+n_1},
\qquad n_1=N_c\,e^{-E_t/kT}. \tag{13}$$

Equation (10) becomes

$$n+\frac{N_t\,n}{n+n_1}=N_d. \tag{14}$$

The left side rises steadily from 0 with increasing $n$, so there is one positive solution. Multiplying by $n+n_1$ and collecting powers of $n$ gives

$$n^2+(n_1+N_t-N_d)\,n-N_dn_1=0. \tag{15}$$

For a deep level, $n_1\to0$, and equation (15) reduces to $n\,(n+N_t-N_d)=0$. There are two cases.

- If $N_d<N_t$, the second factor would require a positive $n=N_d-N_t$, which is impossible. Hence $n\to0$ and, by equation (10), $f\to N_d/N_t$.
- If $N_d>N_t$, the solution $n\to0$ would require $f\to N_d/N_t>1$, which is impossible. Hence $n\to N_d-N_t$ and $f\to1$.

At the boundary $N_d=N_t$ the equation becomes $n^2=0$, so $n\to0$ and $f\to1$. A deep level therefore reaches the limit (11) for every $N_d$. For finite $n_1$, equation (13) gives $f<1$, and $n>0$ gives $f<N_d/N_t$, so a shallower level stays below it.

**Numbers.** At 300 K, $kT=0.02585$ eV. A numerical root search on equation (14) gives the following values, with concentrations in $\mathrm{cm^{-3}}$.

| $N_d$ | $E_t$ (eV) | limit on $f$ | $f$ | $n$ |
|---|---|---|---|---|
| $5\times10^{15}$ | 1.0 | 0.259 | 0.259 | 11 |
| $5\times10^{15}$ | 0.1 | 0.259 | 0.077 | $3.51\times10^{15}$ |
| $5\times10^{16}$ | 1.0 | 1 | 1.000 | $3.07\times10^{16}$ |
| $5\times10^{16}$ | 0.1 | 1 | 0.492 | $4.05\times10^{16}$ |

In the first row the sites take up practically all the donor electrons, yet about three quarters of the sites remain empty. The trapped charge is set by $N_d=5\times10^{15}\ \mathrm{cm^{-3}}$ and not by $N_t$. In the third row all sites are filled, and the remainder $5.00\times10^{16}-1.93\times10^{16}=3.07\times10^{16}\ \mathrm{cm^{-3}}$ stays free. In the second row, $0.077\,N_t=1.49\times10^{15}\ \mathrm{cm^{-3}}$ electrons are trapped, which together with the free ones gives $N_d$. All values of $n$ are far below $N_c$, as the non-degenerate formula requires.

**Where the model fails.** Equation (14) treats the sites as if they were spread through a uniform potential. On a real line the trapped electrons are close together: for $f=0.259$ their mean spacing is $c/f=0.5185/0.259=2.0$ nm. Their mutual repulsion shifts the level, and the charged line bends the bands around it. For a relative permittivity of 9, taken as an example, a single pair at this distance has a repulsion energy of $1.44\ \mathrm{eV\,nm}/(9\times2.0\ \mathrm{nm})=0.08$ eV, about three times $kT$. Each electron has two such neighbours and many more distant ones, and the positive donors around the line offset only part of their repulsion, so the level shifts by much more than this. On a completely filled line the spacing is $c$, and a single pair already has 0.31 eV. The complete filling in the third row is therefore a result of the uniform model and cannot be carried over to a real line. The occupations in the table leave out both effects and are not predictions for a particular dislocation. The limit (11) remains an upper limit, because it uses the averaged charge balance alone, but the repulsion can keep the occupation below it even for a deep level.
